# The Leading Thermal Correction to the Plasmon Frequency: test program

```python
# Result under test: the longitudinal plasmon of a classical collisionless
# electron gas obeys omega^2 = omega_p^2 + 3 k T q^2/m at small q.
# omega_p^2 = n e^2/(eps m); lambda_D^2 = eps k T/(n e^2); K = (q lambda_D)^2.
# n: free density, m: band mass, eps: host permittivity, q: wavevector.
# Dimensionless tests use omega_p = lambda_D = thermal velocity = 1.
# Time dependence is exp(-i omega t), so damping means Im(omega) < 0.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, newton
from scipy.special import wofz

velocity = np.linspace(-8.0, 8.0, 401)
dv = velocity[1] - velocity[0]
maxwell = np.exp(-velocity**2 / 2) / np.sqrt(2 * np.pi)


def frequency_from_time_evolution(wave):
    """Evolve linear Vlasov-Poisson and extract the late density oscillation."""
    step = 0.5
    generator = np.diag(wave * velocity)
    generator = generator + np.outer(velocity * maxwell / wave,
                                     np.full(velocity.size, dv))
    propagator = expm(-1j * step * generator)
    distribution = maxwell.astype(complex)
    first = int(8 / wave / step)
    density = []
    for index in range(first + 120):
        if index >= first:
            density.append(distribution.sum().real * dv)
        distribution = propagator @ distribution
    density = np.array(density)
    columns = np.column_stack((density[1:-1], density[:-2]))
    a, b = np.linalg.lstsq(columns, density[2:], rcond=None)[0]
    factors = np.roots([1, -a, -b]).astype(complex)
    frequencies = 1j * np.log(factors) / step
    return frequencies[np.argmax(frequencies.real)]


def kinetic_dielectric(omega, wave):
    zeta = omega / (np.sqrt(2) * wave)
    return 1 + (1 + 1j * np.sqrt(np.pi) * zeta * wofz(zeta)) / wave**2


def kinetic_root(wave):
    start = np.sqrt(1 + 3 * wave**2) + 0j
    return newton(lambda w: kinetic_dielectric(w, wave), start,
                  x1=start * 1.01 - 0.001j, tol=1e-12, maxiter=100)


# Extrapolate the independently evolved frequencies to zero wavevector.
small_k = np.array([0.0025, 0.005])
slopes = np.array([
    (frequency_from_time_evolution(np.sqrt(x)).real**2 - 1) / x
    for x in small_k])
next_coefficient = (slopes[1] - slopes[0]) / (small_k[1] - small_k[0])
leading_coefficient = slopes[0] - next_coefficient * small_k[0]
assert abs(leading_coefficient - 3) < 0.003  # omitted cubic term
assert abs(next_coefficient - 6) < 0.35      # finite-K extrapolation

# Check the continued dielectric function against its defining integral.
trial_omega, trial_wave = 1.1 + 0.3j, 0.3
direct_dielectric = 1 - np.sum(
    maxwell / (trial_omega - trial_wave * velocity)**2) * dv
assert abs(direct_dielectric
           - kinetic_dielectric(trial_omega, trial_wave)) < 1e-8
damped_evolution = frequency_from_time_evolution(0.4)
damped_root = kinetic_root(0.4)
assert abs(damped_evolution - damped_root) < 1e-4
assert damped_root.imag < -0.01

# At high phase velocity, test the expansion, recoil and pressure response.
phase_velocity = 100.0


def inverse_square_coefficient(recoil):
    integral = np.sum(maxwell / ((phase_velocity - velocity)**2
                                 - recoil**2)) * dv
    return (phase_velocity**2 * integral - 1) * phase_velocity**2


assert abs(inverse_square_coefficient(0) - 3) < 0.01
assert abs(inverse_square_coefficient(2) - 7) < 0.03
response = -velocity * maxwell / (velocity - phase_velocity)
pressure_ratio = np.sum(velocity**2 * response) / np.sum(response)
assert abs(pressure_ratio - 3) < 0.01


def nonparabolic_averages(alpha_kt):
    """Return relative zero-q squared frequency and q-squared coefficient."""
    p = np.linspace(0, 14, 14001)
    root = np.sqrt(1 + 2 * alpha_kt * p**2)
    energy = p**2 / (1 + root)
    speed = p / root
    weight = p**2 * np.exp(-energy)
    vx2 = np.sum(weight * speed**2) / np.sum(weight) / 3
    vx4 = np.sum(weight * speed**4) / np.sum(weight) / 5
    return vx2, vx4 / vx2


parabolic = nonparabolic_averages(0.0)
assert abs(parabolic[0] - 1) < 1e-6 and abs(parabolic[1] - 3) < 1e-6
assert abs((1 - nonparabolic_averages(1e-4)[0]) / 1e-4 - 5) < 0.02

# Rough typical parameters for lightly doped n-type GaAs at 77 K.
density_cm3, temperature, mass_ratio = 1e15, 77.0, 0.067
static_eps, high_eps, to_energy_mev = 12.9, 10.9, 33.0
mobility_cm2, wavelength_nm, gap_ev = 8e4, 2500.0, 1.5
room_mobility_cm2 = 8e3

density = density_cm3 * 1e6
mass = mass_ratio * const.m_e
permittivity = static_eps * const.epsilon_0
thermal_energy = const.k * temperature
plasma_omega = np.sqrt(density * const.e**2 / (permittivity * mass))
debye = np.sqrt(permittivity * thermal_energy / (density * const.e**2))
q = 2 * np.pi / (wavelength_nm * 1e-9)
wave = q * debye
K = wave**2
thermal_fraction = 3 * thermal_energy * q**2 / mass / plasma_omega**2
leading_omega = plasma_omega * np.sqrt(1 + thermal_fraction)
full_root = kinetic_root(wave)
evolved_root = frequency_from_time_evolution(wave)
assert abs(full_root.real - evolved_root.real) < 1e-6
assert 5 * K**2 < full_root.real**2 - 1 - thermal_fraction < 8 * K**2
to_mev = const.hbar / const.e * 1000

# Momentum relaxation at q = 0, with constant tau (the same at all energies).
# Energy-dependent scattering at the same mobility can change the squared
# frequency and the linewidth much more.
tau = mobility_cm2 * 1e-4 * mass / const.e
relaxation = 1 / (plasma_omega * tau)
drude_roots = np.roots([1, 1j * relaxation, -1])
drude_root = drude_roots[np.argmax(drude_roots.real)]
room_product = plasma_omega * room_mobility_cm2 * 1e-4 * mass / const.e

# Fermi statistics at the same density.
band_density = 2 * (mass * thermal_energy
                    / (2 * np.pi * const.hbar**2))**1.5


def fermi_integral(power, eta):
    return quad(lambda x: x**power / (np.exp(x - eta) + 1), 0, 60)[0]


eta = brentq(lambda x: 2 / np.sqrt(np.pi) * fermi_integral(0.5, x)
             - density / band_density, -15, 5)
fermi_ratio = fermi_integral(1.5, eta) / fermi_integral(0.5, eta) / 1.5

# Kane-type nonparabolicity and polar-lattice dispersion.
alpha = (1 - mass_ratio)**2 / gap_ev
band_frequency, band_coefficient = nonparabolic_averages(
    alpha * thermal_energy / const.e)
phonon_ratio = plasma_omega * to_mev / to_energy_mev


def lattice_condition(x):
    eps = high_eps + (static_eps - high_eps) / (1 - (x * phonon_ratio)**2)
    return x**2 * eps - static_eps


lattice_frequency = brentq(lattice_condition, 0.5, 1.5)
recoil_fraction = (const.hbar * q**2 / (2 * mass * plasma_omega))**2

# Weak-screening estimate of correlation energy, from pair interactions.
contact_length = const.e**2 / (4 * np.pi * permittivity * thermal_energy)
b = contact_length / debye
correlation = -2 * np.pi * density * debye**3 * b**2 * quad(
    lambda r: np.exp(-r), 0, 50)[0]
assert abs(correlation + 1 / (8 * np.pi * density * debye**3)) < 1e-8
electrons_in_sphere = 4 * np.pi * density * debye**3 / 3

print(f"Extrapolated coefficient of K: {leading_coefficient:.4f}")
print(f"Extrapolated coefficient of K^2: {next_coefficient:.2f}")
print(f"Pressure response ratio: {pressure_ratio:.4f}")
print(f"Free density: {density_cm3:.1e} cm^-3")
print(f"Temperature: {temperature:.0f} K")
print(f"Band mass: {mass_ratio:.3f} electron masses")
print(f"Static relative permittivity: {static_eps:.1f}")
print(f"Plasmon wavelength: {wavelength_nm:.0f} nm")
print(f"Wavevector q: {q * 1e-9:.6f} nm^-1")
print(f"Thermal energy kT: {thermal_energy / const.e * 1000:.3f} meV")
print(f"Debye length: {debye * 1e9:.2f} nm")
print(f"q times Debye length: {wave:.4f}")
print(f"K: {K:.5f}")
print(f"Zero-q plasmon energy: {plasma_omega * to_mev:.4f} meV")
print(f"Leading thermal addition to squared frequency: {100*thermal_fraction:.2f} %")
print(f"Leading-formula energy: {leading_omega * to_mev:.4f} meV")
print(f"Leading-formula frequency: {leading_omega/(2*np.pi)*1e-12:.4f} THz")
shift = (leading_omega - plasma_omega) * to_mev
print(f"Leading thermal energy shift: {shift:.4f} meV")
print(f"Full kinetic energy: {full_root.real*plasma_omega*to_mev:.4f} meV")
print(f"Landau amplitude damping / omega_p: {-full_root.imag:.2e}")
for value in (0.1, 0.2, 0.3):
    exact_addition = kinetic_root(value).real**2 - 1
    print(f"q lambda_D={value:.1f}: kinetic addition {exact_addition:.5f}, "
          f"leading {3*value**2:.5f}")
print(f"Mobility at 77 K: {mobility_cm2:.0f} cm^2/Vs")
print(f"Relaxation time: {tau*1e12:.3f} ps")
print(f"omega_p tau at 77 K: {1/relaxation:.2f}")
linewidth = -2 * drude_root.imag * plasma_omega * to_mev
print(f"Constant-tau relaxation linewidth (full width): {linewidth:.4f} meV")
print(f"Constant-tau relaxation change of squared real frequency: "
      f"{100*(drude_root.real**2-1):.2f} %")
print(f"Room-temperature mobility: {room_mobility_cm2:.0f} cm^2/Vs")
print(f"omega_p tau at room temperature: {room_product:.2f}")
print(f"Density / effective band density: {density/band_density:.4f}")
print(f"Degeneracy change of q^2 coefficient: {100*(fermi_ratio-1):.2f} %")
print(f"Band gap used for nonparabolicity: {gap_ev:.1f} eV")
print(f"Nonparabolicity parameter: {alpha:.3f} eV^-1")
print(f"Nonparabolic change of zero-q squared frequency: "
      f"{100*(band_frequency-1):.2f} %")
print(f"Nonparabolic change of q^2 coefficient: "
      f"{100*(band_coefficient/3-1):.2f} %")
print(f"High-frequency relative permittivity: {high_eps:.1f}")
print(f"Transverse optical phonon energy: {to_energy_mev:.1f} meV")
print(f"Phonon change of zero-q squared frequency: "
      f"{100*(lattice_frequency**2-1):.3f} %")
print(f"Quantum recoil / omega_p^2: {recoil_fraction:.2e}")
print(f"Electrons in Debye sphere: {electrons_in_sphere:.2f}")
print(f"Correlation energy per electron / kT: {correlation:.3f}")
print(f"Addition if coefficient were 5/3: {100*5*K/3:.2f} %")
print("finished without a failed check")
```

Running it gives:

```
Extrapolated coefficient of K: 2.9997
Extrapolated coefficient of K^2: 6.19
Pressure response ratio: 3.0006
Free density: 1.0e+15 cm^-3
Temperature: 77 K
Band mass: 0.067 electron masses
Static relative permittivity: 12.9
Plasmon wavelength: 2500 nm
Wavevector q: 0.002513 nm^-1
Thermal energy kT: 6.635 meV
Debye length: 68.78 nm
q times Debye length: 0.1729
K: 0.02988
Zero-q plasmon energy: 1.2631 meV
Leading thermal addition to squared frequency: 8.96 %
Leading-formula energy: 1.3185 meV
Leading-formula frequency: 0.3188 THz
Leading thermal energy shift: 0.0554 meV
Full kinetic energy: 1.3222 meV
Landau amplitude damping / omega_p: 1.31e-06
q lambda_D=0.1: kinetic addition 0.03063, leading 0.03000
q lambda_D=0.2: kinetic addition 0.13206, leading 0.12000
q lambda_D=0.3: kinetic addition 0.34524, leading 0.27000
Mobility at 77 K: 80000 cm^2/Vs
Relaxation time: 3.047 ps
omega_p tau at 77 K: 5.85
Constant-tau relaxation linewidth (full width): 0.2160 meV
Constant-tau relaxation change of squared real frequency: -0.73 %
Room-temperature mobility: 8000 cm^2/Vs
omega_p tau at room temperature: 0.58
Density / effective band density: 0.0177
Degeneracy change of q^2 coefficient: 0.31 %
Band gap used for nonparabolicity: 1.5 eV
Nonparabolicity parameter: 0.580 eV^-1
Nonparabolic change of zero-q squared frequency: -1.89 %
Nonparabolic change of q^2 coefficient: -4.03 %
High-frequency relative permittivity: 10.9
Transverse optical phonon energy: 33.0 meV
Phonon change of zero-q squared frequency: -0.023 %
Quantum recoil / omega_p^2: 8.09e-06
Electrons in Debye sphere: 1.36
Correlation energy per electron / kT: -0.122
Addition if coefficient were 5/3: 4.98 %
finished without a failed check
```
